Effective age for power-law degradation under varying stress

A gate stack is stressed at one voltage, then at another, then rests. Its damage under each constant voltage follows a power of time. This guide derives the damage after the whole history. At each "Predict" line, stop and write down an answer before reading on.

1. Premises and symbols

D ≥ 0 is the damage, for example the magnitude of a threshold-voltage shift. S is the stress, t is time, and D = 0 at t = 0. Four premises are used.

P1. Under constant stress S, a fresh device follows D = A(S) t^m. The exponent m > 0 is the same for every stress in the history, and A(S) ≥ 0.

P2. The state is D alone: two devices with equal D that receive the same later stress have the same later D.

P3. While A(S) = 0, D stays constant. There is no recovery.

P4. For a smoothly varying stress, the damage is the limit of the damages under step histories that hold, over each short interval, the stress found at its start. A(S(t)) is bounded and piecewise continuous.

2. Two stress levels

Let stress S₁ act for a time t₁, followed by S₂ for a time t₂, with A₁ = A(S₁) and A₂ = A(S₂) both positive. By P1 the first interval leaves

D₁ = A₁ t₁^m.

Predict: may we now add A₂ t₂^m to D₁?

P1 alone does not license this step. Its law A₂ t^m starts from a fresh device, and this device has damage D₁. P2 supplies the right start. Imagine a second device that has seen S₂ alone for a time τ, chosen so that it has the same damage:

A₂ τ^m = D₁, so τ = (D₁/A₂)^(1/m).

The solution is unique because τ^m increases with τ. By P2 both devices now age alike under S₂. The second device simply continues along its own constant-stress curve, so after the further time t₂

D₂ = A₂ (τ + t₂)^m.

Predict: which power of D₂ will turn this into a plain sum?

Take the power 1/m of both sides:

D₂^(1/m) = A₂^(1/m) τ + A₂^(1/m) t₂.

By the definition of τ, the first term is D₁^(1/m), which equals A₁^(1/m) t₁. Therefore

D₂^(1/m) = A₁^(1/m) t₁ + A₂^(1/m) t₂.   (1)

The quantities that add are the powers 1/m of the damages. The common exponent in P1 enters here: the quantity D^(1/m) stored by the first interval is the same quantity that the second interval increases.

3. Many levels, then a continuous history

Define the clock reading θ = D^(1/m) and the clock rate K(S) = A(S)^(1/m). The argument that led to (1) used nothing about the origin of D₁ except its value. It therefore applies to each new interval k, of duration Δt_k:

θ_k = θ_(k−1) + K(S_k) Δt_k.

If A(S_k) = 0, no matching time τ exists when the device is already damaged, but P3 gives θ_k = θ_(k−1), which is the same formula with K = 0. Starting from θ = 0 and adding the intervals gives

θ = Σ K(S_k) Δt_k.

Predict: what does the sum become when the steps are made ever shorter?

It is a Riemann sum of a bounded, piecewise continuous function, so it tends to the integral. Since θ^m is continuous in θ, P4 gives

D(t) = [ ∫₀ᵗ A(S(t′))^(1/m) dt′ ]^m.   (2)

This is the general result. As a check, hold S constant: the integral is A^(1/m) t, and its power m is A t^m, as P1 demands.

Where D > 0 and A is continuous in time, differentiating θ = D^(1/m) gives the equivalent rate law

dD/dt = m A^(1/m) D^(1−1/m).

For m < 1 the exponent of D is negative, so at a given stress a more damaged device degrades more slowly.

4. The effective age

Choose a reference stress with A_r > 0 and define

t_eff = ∫₀ᵗ [A(S(t′))/A_r]^(1/m) dt′.   (3)

Taking A_r^(1/m) out of the integral in (2) gives

D(t) = A_r t_eff^m.

Thus t_eff is the time at the reference stress that produces the same damage as the actual history.

Predict: does exchanging two stress intervals change the final damage?

It does not. Exchanging them reorders terms in a sum and leaves t_eff unchanged. The damage between the start and the end of the exchanged intervals can differ.

Now let the stress be a voltage magnitude V, and adopt the model law

A(V) = A_r (V/V_r)^g, with g > 0.

The integrand in (3) becomes (V/V_r)^q, with q = g/m. For a linear ramp from 0 to V_r in a time t_s, put x = t/t_s:

t_eff = t_s ∫₀¹ x^q dx = t_s/(q + 1).

For m < 1 the voltage exponent of the age is larger than that of the damage: damage scales as V^g at fixed time, whereas age accumulates as V^(g/m).

5. Duty factor and lifetime

Let the stress be on for a fraction d of each period T, with 0 < d ≤ 1 and amplitude A > 0, and let A = 0 for the rest. After N whole periods t = NT, the on-time is d t, and (2) gives

D = (A^(1/m) d t)^m = d^m A t^m.   (4)

Predict: for m = 1/6, what does halving the duty factor do to the damage at fixed time, and what does it do to the lifetime?

Compared with d = 1, a duty factor of 1/2 multiplies the damage by 2^(−1/6) = 0.891. For the lifetime, set D equal to a failure criterion D_c > 0. Continuous stress reaches it at

t_c = (D_c/A)^(1/m).

The pulsed device needs the same on-time, d t = t_c, so

t_life = t_c/d.   (5)

Halving d doubles this lifetime. The damage factor is d^m, while the lifetime factor is 1/d.

Equation (5) uses the average clock rate, so its timing within a period needs a check. For any periodic stress, let G > 0 be the gain of θ in one period. The average rate is G/T, and the projected lifetime is t* = D_c^(1/m) T/G. Let N be the whole part of t*/T. Then

N G ≤ D_c^(1/m) < (N + 1) G.

The clock never runs backward and reads N G at time NT. If the left relation is a strict inequality, both t* and the first crossing lie between NT and (N + 1)T. If it is an equality, t* = NT and the first crossing lies in the period that ends there. In either case the first crossing differs from t* by at most one period.

6. The hot-carrier AGE integral as a case

Take as a further premise that, at constant bias, a transistor reaches a chosen damage D₀ after the time

τ_h = (W H/I_d) (I_sub/I_d)^(−p).

Here I_d > 0 and I_sub > 0 are the magnitudes of the drain and substrate currents, W is the channel width, and p and H are constants over the waveform. H has the unit of charge per width, so τ_h is a time. When the transistor is off, the damage rate is set to zero.

Predict: what is A^(1/m) in terms of τ_h?

P1 requires D₀ = A τ_h^m. Hence A = D₀ τ_h^(−m), and

A^(1/m) = D₀^(1/m)/τ_h.

Inserting this in (2) and taking out the constant D₀ gives

D = D₀ AGE^m, AGE = ∫ (I_d/(W H)) (I_sub/I_d)^p dt.   (6)

In this convention AGE is a pure number, and AGE = 1 marks the damage D₀. The integral is the clock of section 3 with the currents supplying its rate.

7. Numerical illustration: permanent NBTI under voltage scaling

Consider a model p-channel transistor under negative-bias temperature instability (NBTI) at constant temperature. D is the magnitude of the permanent part of its threshold shift, defined as the part that does not recover. P1 to P4 are applied to this part with m = 1/6, and V is the magnitude of the gate bias.

The model's assumed parameters are a voltage exponent g = 3 and a shift D_r = 20 mV after t_r = 10⁵ s at V_r = 1.2 V. Thus A_r = D_r/t_r^m.

The supply is scaled in a period of 1000 s. The gate sees 0.9 V for a fraction 0.2 of the period, 0.7 V for a fraction 0.5, and zero bias for the rest. The service time is 3 × 10⁸ s, a whole number of periods, and the failure criterion is D_c = 30 mV.

Predict: which mode dominates the age, the long one or the high-voltage one?

The age exponent is q = g/m = 18. Relative to the reference voltage, the clock rates are

high mode: (0.9/1.2)^q = 0.00564
low mode: (0.7/1.2)^q = 6.12 × 10⁻⁵

Weighting them by their time fractions gives the average rate

k = 0.2 × 0.00564 + 0.5 × 6.12 × 10⁻⁵ = 0.00116.

The low mode contributes 2.6 percent of the age, although it lasts longer than the high mode. The effective age at the end of service is

t_eff = k × 3 × 10⁸ s = 3.47 × 10⁵ s,

and the permanent shift is

D = D_r (t_eff/t_r)^(1/6) = 24.6 mV.

This lies below the criterion. The projected lifetime follows from setting D = D_c:

t* = (t_r/k) (D_c/D_r)^6 = 9.84 × 10⁸ s,

with the first crossing at most one period away.

Predict: what would the forbidden addition of separate damages have given?

The high-mode time alone would give a fresh device 24.5 mV, and the low-mode time alone 13.4 mV. Their sum, 37.9 mV, exceeds the criterion and would wrongly reject the model device. Continuous operation at 0.9 V, on the other hand, would reach the criterion after 2.02 × 10⁸ s, before the end of service. Under the stated premises, the scaled supply lets the device meet its service time.